\section*{Why a constant-voltage plasma-immersion pulse implants a spread of energies}

\section{The starting point of an ion}

\textbf{Q.} I apply $-1000$ V to a wafer in a plasma and hold it there for the whole pulse. The ions are singly charged, and I neglect collisions. Each ion must therefore strike with 1000 eV. Where could another energy come from?

\textbf{A.} From where the ion was when the voltage came on, to begin with. Your argument needs an ion that starts at plasma potential and crosses a potential that does not change during its flight. Consider the first condition.

Take a planar wafer at $x=0$, with plasma at $x>0$. The ions are cold and at rest with density $n_0$. A step voltage $-V_0$ expels the electrons from a layer before the ions have moved. That layer is the matrix sheath. Let its thickness be $s_0$, with zero potential and zero field at its edge. Poisson's equation there is
\begin{equation}
\frac{d^2\phi}{dx^2}=-\frac{en_0}{\varepsilon_0}.
\end{equation}
Integrating twice from the edge, where $\phi=\phi'=0$, gives
\begin{equation}
\phi=-\frac{en_0}{2\varepsilon_0}(s_0-x)^2,\qquad
s_0=\sqrt{\frac{2\varepsilon_0V_0}{en_0}},
\end{equation}
where the second relation follows from $\phi(0)=-V_0$. An ion at distance $as_0$ from the wafer, with $a<1$, is already at potential $-V_0(1-a)^2$. The drop still below it is
\begin{equation}
V_0-V_0(1-a)^2=V_0(2a-a^2).
\end{equation}
An ion halfway through the matrix has 750 V below it, not 1000 V.

\section{Why the initial drop is not the answer}

\textbf{Q.} Then I can repair my statement. Matrix ions arrive with $eV_0(2a-a^2)$, and all later ions arrive with $eV_0$. The electrode voltage is constant, after all.

\textbf{A.} The electrode voltage is constant, but the potential between the electrode and the plasma is not. Ions leave the sheath, its density falls, and its edge moves outward. Energy is not conserved in a time-dependent potential.

It helps to use scaled variables. Lengths are in $s_0$ and times in $1/\omega$, where $\omega^2=n_0e^2/(\varepsilon_0M)$ and $M$ is the ion mass. Speeds are then in $\omega s_0$, and
\begin{equation}
\tfrac12M\omega^2s_0^2
=\tfrac12M\,\frac{n_0e^2}{\varepsilon_0M}\,\frac{2\varepsilon_0V_0}{en_0}=eV_0 .
\end{equation}
With potential in units of $V_0$, an ion of inward speed $v$ has kinetic energy $v^2$ in units of $eV_0$. Let $E$ be the inward field strength in units of $en_0s_0/\varepsilon_0=2V_0/s_0$. Then $\partial\phi/\partial x=2E$, and the inward acceleration is $\dot v=E$. Along the ion's path $\dot x=-v$, so
\begin{equation}
\frac{d}{dt}(v^2+\phi)=2vE+\frac{\partial\phi}{\partial t}-2vE
=\frac{\partial\phi}{\partial t}.
\end{equation}
The ion starts at rest and ends at $\phi=-1$. Its impact speed $w$ therefore obeys
\begin{equation}
w^2=1+\phi_{\rm start}+\int_{\rm path}\frac{\partial\phi}{\partial t}\,dt .
\label{balance}
\end{equation}
Your repaired statement keeps the first two terms and drops the integral.

\section{Following the ions}

\textbf{Q.} To evaluate that integral I need the whole changing potential. Is there a way to find it without guessing its shape?

\textbf{A.} Yes, because Gauss's law is simple in one dimension. Label each ion by its starting position $a$. Let $s(t)$ be the sheath edge. Ions outside are still at rest, so $s$ is also the label of the ion at the edge. If ions do not overtake one another, the charge between ion $a$ and the edge is $s-a$ in scaled units. The field vanishes at the edge, hence
\begin{equation}
E=s(t)-a,\qquad \ddot X(a,t)=-[s(t)-a],
\end{equation}
where $X$ is the ion's position. Let $t_a$ be its launch time: $t_a=0$ for $a\le1$, and $s(t_a)=a$ for $a>1$. Two integrations give
\begin{align}
v(a,t)&=\int_{t_a}^{t}[s(t')-a]\,dt',\\
X(a,t)&=a-\int_{t_a}^{t}(t-t')[s(t')-a]\,dt'.
\end{align}
Differentiate with respect to $a$. The moving lower limit contributes nothing: either $t_a$ is constant or the bracket vanishes there. With flight time $\theta=t-t_a$,
\begin{equation}
g\equiv\frac{\partial X}{\partial a}=1+\frac{\theta^2}{2},\qquad
\frac{\partial v}{\partial a}=-\theta .
\end{equation}
Since $g>0$, the order of the ions is preserved, which justifies the use of Gauss's law above. The scaled ion density is $\rho=1/g$.

\textbf{Q.} The edge motion is still unknown. What fixes it?

\textbf{A.} The constant voltage. Following one ion, $E=s-a$ changes at rate $\dot s$. The same rate can be written with the local derivative and the ion's motion:
\begin{equation}
\dot s=\frac{\partial E}{\partial t}-v\frac{\partial E}{\partial x}
=\frac{\partial E}{\partial t}+\rho v,
\label{current}
\end{equation}
because Gauss's law gives $\partial E/\partial x=-\rho$. This is the total current, displacement plus ion current, and it is the same throughout the sheath. Now integrate over $0<x<s$. The voltage condition is $\int_0^sE\,dx=1/2$, and $E(s)=0$, so
\begin{equation}
\int_0^s\frac{\partial E}{\partial t}dx
=\frac{d}{dt}\int_0^sE\,dx-\dot s\,E(s)=0 .
\end{equation}
What remains of equation (\ref{current}) is
\begin{equation}
s\dot s=\int_0^s\rho v\,dx\equiv P .
\label{edge}
\end{equation}
$P$ is the total inward ion momentum in the sheath, in scaled units.

Let $u(t)$ be the label of the ion now landing. Since $\rho\,dx=da$, we have $P=\int_u^s v\,da$. Differentiating, and using $v=0$ at the edge and $v=w$ at the wafer,
\begin{equation}
\dot P=-w\dot u+\int_u^s(s-a)\,da
=-w\dot u+\frac{(s-u)^2}{2}.
\end{equation}
The landing condition $X(u(t),t)=0$ gives $g\dot u-w=0$. The impact speed $w(t)=v(u(t),t)$ changes both through time and through the label. The full set is thus
\begin{align}
\dot s&=\frac Ps, & \dot u&=\frac wg,\\
\dot w&=s-u-\frac{\theta w}{g}, &
\dot P&=\frac{(s-u)^2}{2}-\frac{w^2}{g},
\label{system}
\end{align}
with $s=1$ and $u=w=P=0$ initially. Here $g$ and $\theta$ belong to the landing ion. While matrix ions are landing, $\theta=t$, and these are four ordinary differential equations. Afterwards $\theta$ depends on when the edge reached the landing ion, so the edge history enters.

\section{What the moving potential does}

\textbf{Q.} Ions close to the wafer land almost at once. Surely the frozen potential is good enough for them?

\textbf{A.} To first order in $a$, yes. The second order already differs. At early times $\dot P=1/2$, so $P=t/2$ and equation (\ref{edge}) gives $s=1+t^2/4$ to the order needed. For ion $a$, the speed and the landing condition become
\begin{align}
w&=(1-a)t+\frac{t^3}{12}, &
a&=(1-a)\frac{t^2}{2}+\frac{t^4}{48}.
\end{align}
Insert $t^2=2a+\kappa a^2$ in the second relation. Its $a^2$ terms require $\kappa/2-1+1/12=0$, so $\kappa=11/6$. Squaring the first relation to the same order,
\begin{align}
w^2&=(1-2a)t^2+\frac{t^4}{6}\nonumber\\
&=2a+\left(\frac{11}{6}-4+\frac46\right)a^2
=2a-\frac32a^2 .
\label{small}
\end{align}
The initial drop is $2a-a^2$. The change of potential during flight therefore costs $a^2/2$ at this order. At $a=0.1$, equation (\ref{small}) gives 185 eV for $V_0=1000$ V, whereas the initial drop would give 190 eV.

\textbf{Q.} That is a small correction. Does it stay small across the matrix?

\textbf{A.} No. Here are numerical solutions of the full equations for 1000 V. The time column is for ions of mass 49.0 u and density $4\times10^9$ cm$^{-3}$.

\begin{center}
\begin{tabular}{cccc}
$a$ & Drop (V) & Impact (eV) & Time ($\mu$s)\\
0.25 & 438 & 408 & 0.067\\
0.50 & 750 & 646 & 0.112\\
0.75 & 938 & 749 & 0.173\\
1.00 & 1000 & 828 & 0.279\\
1.50 & 1000 & 906 & 0.648\\
3.00 & 1000 & 972 & 3.836
\end{tabular}
\end{center}

The ion at the original matrix edge has the full voltage below it at the start, yet arrives with 828 eV. The mean over all matrix ions is 561 eV. The frozen potential would give
\begin{equation}
1000\ {\rm eV}\int_0^1(2a-a^2)\,da=667\ {\rm eV}.
\end{equation}

The causal account was tested by moving discrete charge sheets under their mutual field and accumulating $\partial\phi/\partial t$ along two paths. For $a=0.9005$, equation (\ref{balance}) reads $990.1-206.7=783.4$ eV. For $a=1.3005$, outside the original matrix, it reads $1000.0-120.7=879.3$ eV. Both sums agree with the impact energies found in that calculation. Its energies also differ from those of equations (\ref{system}) by at most 0.01 eV over the launch positions compared.

\textbf{Q.} So the ion outside the matrix loses energy although the electrode never changes its voltage. Where does that energy go?

\textbf{A.} It has no single destination. The energy $e\phi$ belongs to the ion together with all the other charges, and it changes as those charges move. What can be balanced is the energy of the complete system. Per unit area, in units of $n_0s_0eV_0$, the field energy is $\int_0^sE^2\,dx$ and the kinetic energy of the ions in the sheath is $\int_u^sv^2\,da$. Equation (\ref{current}), the voltage condition and $\dot v=s-a=E$ give
\begin{align}
\frac{d}{dt}\int_0^sE^2\,dx&=2\int_0^sE(\dot s-\rho v)\,dx
=\dot s-2\int_0^s\rho vE\,dx,\\
\frac{d}{dt}\int_u^sv^2\,da&=2\int_0^s\rho vE\,dx-w^2\dot u .
\end{align}
The sum of the right-hand sides is $\dot s-w^2\dot u$: the work done by the supply, less the energy carried to the wafer. That balance is exact in this model. No such balance holds for the kinetic plus potential energy of one ion.

\section{When full energy is approached}

\textbf{Q.} Then when, if ever, does my original picture become good?

\textbf{A.} When the edge moves slowly compared with the ions. Then each ion crosses a nearly stationary sheath. Let $y=s-x$ be the distance from the edge. With nearly uniform ion current $\rho v=\dot s$, energy conservation and Poisson's equation give
\begin{equation}
E=v\frac{dv}{dy},\qquad \frac{dE}{dy}=\rho=\frac{\dot s}{v}.
\end{equation}
Try $v=ky^{2/3}$. Then $E=(2/3)k^2y^{1/3}$, and its derivative is $(2/9)k^2y^{-2/3}$. Equating this to $\dot s/(ky^{2/3})$ gives $k^3=9\dot s/2$. At leading order $v=1$ at the wafer, so $k=s^{-2/3}$. Hence
\begin{equation}
s^2\dot s=\frac29,\qquad s^3=\frac23t+\text{constant}.
\label{child}
\end{equation}
This is Child's law applied to a slowly moving edge.

Now use the corresponding potential in the energy balance. With $\eta=y/s$, $\phi=-\eta^{4/3}$ and $v=\eta^{2/3}$. At fixed $x$, $\eta=1-x/s$, so $\partial\eta/\partial t=x\dot s/s^2=(1-\eta)\dot s/s$. Thus
\begin{equation}
\frac{\partial\phi}{\partial t}
=-\frac43\eta^{1/3}(1-\eta)\frac{\dot s}{s}.
\end{equation}
The time spent in $d\eta$ is $s\,d\eta/\eta^{2/3}$ to leading order. An ion launched at the edge has $\phi_{\rm start}=0$, and therefore
\begin{align}
1-w^2&=\frac43\dot s\int_0^1(\eta^{-1/3}-\eta^{2/3})\,d\eta\nonumber\\
&=\frac43\dot s\left(\frac32-\frac35\right)=\frac65\dot s .
\label{deficit}
\end{align}
In ordinary units, the fractional energy deficit is $6/5$ of the edge speed divided by the full-energy ion speed. It tends to zero as the edge slows.

\textbf{Q.} Do the numbers follow that limit?

\textbf{A.} Closely, with a visible difference. At the end of a 5 $\mu$s pulse in the example, the edge is at $18.37/5.257=3.49$ matrix thicknesses. Equation (\ref{child}) gives $\dot s=0.222/3.49^2=0.0182$, so equation (\ref{deficit}) predicts a deficit of about 22 eV. The full solution gives $1000-977=23$ eV.

The limit itself needs numerical care. Integrating equations (\ref{system}) directly lets the voltage drift low by about $1.8\times10^{-4}V_0$ at $t=200$. The deficit there is itself near 1\% of $eV_0$, so the extrapolated ratio of deficit to edge speed comes out too high, at 1.237. If the voltage condition is instead imposed at every step, the ratio is 1.249, 1.222 and 1.214 at $t=60$, 200 and 398, and it extrapolates to 1.20 as the edge speed goes to zero, in agreement with $6/5$.

\section{From energies to dose}

\textbf{Q.} Perhaps the slow ions are too few to matter. How do I turn the launch map into an implanted spectrum?

\textbf{A.} Count ions by their starting positions. A slice $da$ contains $n_0s_0\,da$ ions per unit area. If $\epsilon=w^2$, the spectrum per unit scaled energy is
\begin{equation}
\frac{dN}{d\epsilon}=\frac{n_0s_0}{d(w^2)/da},\qquad
\frac{d(w^2)}{da}=\frac{2w\dot w}{\dot u}
=2[g(s-u)-\theta w].
\end{equation}
The last form follows from equations (\ref{system}). In the example the slope stays positive throughout the pulse, so each energy corresponds to one launch position. The model has full ion density right up to the wafer. Its slope therefore tends to 2 at low energy and its spectrum to $n_0s_0/2$, a finite value at zero energy.

The map also gives a dip. Between $a=0.75$ and $0.90$ the impact energy rises from 748.7 to 783.3 eV, or 231 eV per $s_0$ of launch distance. Between 0.90 and 1.00 it rises to 827.7 eV, or 444 eV per $s_0$. The dose per eV is thus about half as large in the second interval.

For the pulse,
\begin{equation}
n_0s_0=(4.0\times10^9\ {\rm cm}^{-3})(0.5257\ {\rm cm})
=2.10\times10^9\ {\rm cm}^{-2}.
\end{equation}
The total landed dose is $6.94\times10^9$ cm$^{-2}$, so matrix ions supply 30\% of it. About 10\% of the landed dose has less than 500 eV and 44\% less than 900 eV. The pulse mean is 822 eV. Ions still in flight at the end amount to a further 5.9\% of the landed dose. They are excluded here because their energies depend on how the voltage is removed. These pulse totals also have a physical limit. With 3 eV electrons the edge becomes slower than the ion sound (Bohm) speed after about 1.6 $\mu$s, and about a third of the dose lands later than that. A subsonic edge no longer meets ions at rest at full density, so the late part of the drift-free solution is an idealization; the drift model below indicates the size of the change.

\textbf{Q.} Would a higher voltage make the spectrum narrower?

\textbf{A.} Not in relative terms. In this model $w^2$ depends on $a$ alone: voltage, density and mass have disappeared from the scaled equations. The scaled pulse length $\omega t$ does not contain $V_0$ either. With ions initially at rest and the plasma and pulse length fixed, doubling $V_0$ therefore doubles every ion energy and the width of the whole spectrum. A longer pulse, with the plasma held fixed, dilutes the matrix contribution with later ions.

\section{A real plasma-doping pulse}

\textbf{Q.} My plasma already sends ions towards the wafer, and my supply has a finite rise time. Does the conclusion survive?

\textbf{A.} It does for these two effects in the example. First give all ions an inward drift $b$. This is an idealization: real ions reach the Bohm speed only near the sheath edge and move more slowly farther out, so the size of the drift effect depends on the presheath. Let $\sigma$ now be the edge label. Its position is $\sigma-bt$, because the outside plasma moves. The Gauss-law argument gives total current $\dot\sigma$, and newly uncovered ions bring in momentum at rate $b\dot\sigma$. Hence
\begin{align}
(\sigma-bt)\dot\sigma&=P,\\
\dot P&=\frac{(\sigma-u)^2}{2}-\frac{w^2}{g}+b\dot\sigma .
\end{align}
The equations for $u$ and $w$ keep their form with $s$ replaced by $\sigma$, and initially $w=P=b$. For 3 eV electrons, the Bohm speed gives $b=2.43/62.75=0.0387$.

This drift raises the matrix mean from 561 to 573 eV and the pulse mean from 822 to 877 eV. It lowers the matrix share from 30\% to 22\%, since more later ions arrive. It also lets the edge stop, when $\dot\sigma=b$. For small $b$, Child's law then gives a thickness $\sqrt{2/(9b)}=2.40$ in units of $s_0$, or 12.6 mm. Keeping the ions' entry speed $b$ in the steady equations raises this to 2.53, or 13.3 mm. The moving-edge deficit disappears in that steady limit.

For the rise, a 50 ns linear ramp without drift changes the mean for ions launched within $s_0$ from 561 to 554 eV. The ramp is short compared with the 279 ns needed to clear the matrix. If the rise were much longer than the clearing time, ions would move before a full matrix sheath could form, and the step-voltage map would no longer apply.

\textbf{Q.} How close is the example to boron doping of silicon?

\textbf{A.} It represents a BF$_3$ plasma idealized as BF$_2^+$ alone. The voltage and density are rough values for that use; the 5 $\mu$s pulse is on the short side and 1 mTorr is a low pressure. With an assumed charge-exchange cross section of $5\times10^{-15}$ cm$^2$, the free path is 62 mm. This round value only illustrates the scaling with pressure: electron transfer from BF$_3$ to BF$_2^+$ is not resonant and costs several eV, so the true cross section for it may be much smaller. Other collisions need their own cross sections. The collision chance is 8\% over $s_0$ and 26\% over the 18.4 mm sheath of the drift-free model. At 10 mTorr the same cross section would give a 6.2 mm path, comparable with $s_0$, and the collisionless assumption would then fail. Charge exchange replaces a fast ion by a slow one inside the sheath and sends on a fast neutral, so it adds further energy spread.

The Debye length is 3.9\% of $s_0$, but that does not make the sheath present before the pulse negligible. A wafer floating in this plasma already has a sheath several Debye lengths thick, with a drop of about 14 V. Ions that enter it at the Bohm speed thin out to about $0.3n_0$ at the wafer, and more than a tenth of the $n_0s_0$ matrix ions are missing. For such a start the model overstates the low-energy dose. Beginning from this floating sheath, with Bohm drift outside it, the dose below 100 eV falls from about $0.05n_0s_0$ to $0.02n_0s_0$, the share of the landed dose below 500 eV from 10\% to about 5\%, and the pulse mean rises to about 900 eV.

The final drift-free sheath is 12\% of a 150 mm wafer radius. Planarity is thus better at the wafer centre than near its rim. Real BF$_3$ plasmas also contain other ions, whose different masses break the one-species model; I have not sized that effect.

There is one more distinction for the implant itself. When BF$_2^+$ breaks up at the surface, its atoms initially share its velocity. Boron therefore carries the mass fraction 0.225 of the energy: 225 eV from a full-energy ion, but 126 eV on average from a matrix ion. These are incident energies, not implantation depths.

\textbf{Q.} So I should specify the pulse by its voltage, but not call that voltage the ion energy.

\textbf{A.} Yes. In the collisionless model with ions initially at rest, $eV_0$ is the energy approached late in the pulse. Before that, both the launch position and the motion of the sheath matter. The numerical output gives the remaining launch positions and dose fractions.

\section*{Table of computed values}
\begin{verbatim}
voltage 1000 V; density 4.0e+09 cm^-3
ion mass 49.006 u; pulse 5.0 us
matrix thickness s0 5.257 mm
ion plasma frequency 1.1938e+07 rad/s
scaled pulse length 59.69
full-energy ion speed 62.75 km/s
launch/s0, initial drop eV, impact eV, arrival us:
  0.10  190.0  185.1  0.039
  0.25  437.5  408.4  0.067
  0.50  750.0  645.9  0.112
  0.75  937.5  748.7  0.173
  0.90  990.0  783.3  0.227
  1.00  1000.0  827.7  0.279
  1.20  1000.0  866.5  0.398
  1.50  1000.0  906.0  0.648
  2.00  1000.0  941.8  1.301
  3.00  1000.0  972.2  3.836
last matrix ion lands at 0.279 us
matrix mean impact energy 561.4 eV
frozen-field matrix mean 666.7 eV
pulse mean impact energy 822.0 eV
energy at pulse end 976.7 eV
dose below 500 eV: 10.0 %
dose below 800 eV: 28.7 %
dose below 900 eV: 43.7 %
dose below 950 eV: 66.1 %
matrix share of landed dose 30.3 %
matrix dose 2.103e+09 cm^-2
landed dose per pulse 6.937e+09 cm^-2
in flight at end / landed 0.059
sheath at pulse end 18.37 mm
lowest d(energy/eV0)/d(launch/s0) 0.0133
boron share of molecular energy 0.2247
boron energy: full 224.7 eV, matrix mean 126.1 eV
balance at 0.9005 s0: drop 990.1, change -206.7, impact 783.4 eV
balance at 1.3005 s0: drop 1000.0, change -120.7, impact 879.3 eV
small-launch coefficient 1.4989
late deficit/edge speed: t=60 1.2502, t=200 1.2428, limit 1.2366
late s^2 ds/dt limit 0.22209
voltage recovered / V0 0.999817
largest sheet-model energy difference 0.01 eV
Te 3.0 eV; Bohm speed 2.430 km/s
with Bohm drift: matrix mean 573.4 eV
with Bohm drift: pulse mean 877.4 eV
with Bohm drift: matrix share 22.4 %
50 ns rise: mean for launch < s0 554.2 eV
gas 1.0 mTorr, 300 K; assumed cross section 5.0e-15 cm^2
charge-exchange free path 62.1 mm
collision chance: over s0 8.1 %, over final sheath 25.6 %
Debye length/s0 0.0387
final sheath/wafer radius (150 mm) 0.122
\end{verbatim}
